# Stability and Frequency Shift of the Verlet Harmonic Oscillator: test program

```python
"""
Result under test: Verlet integration of x'' = -omega^2 x with time step h
is stable for every start only if s = omega*h < 2. It then oscillates at
Omega, where sin(Omega*h/2) = omega*h/2, so that for small s
Omega/omega - 1 = s^2/24 + 3 s^4/640 + ...
Above s = 2 the growth per step is exp(kappa), cosh(kappa/2) = s/2.
x: displacement, v: velocity. The real example is the N2 stretch from
restricted Hartree-Fock forces in the cc-pVDZ basis (atomic units inside).
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, curve_fit
from pyscf import gto, scf, lib

lib.num_threads(1)


def velocity_verlet(acceleration, x, v, h, steps):
    xs, vs = [x], [v]
    a = acceleration(x)
    for _ in range(steps):
        v_half = v + 0.5 * h * a
        x = x + h * v_half
        a = acceleration(x)
        v = v_half + 0.5 * h * a
        xs.append(x)
        vs.append(v)
    return np.array(xs), np.array(vs)


def spring(x):
    """Acceleration of the oscillator with omega = 1, so that h = s."""
    return -x


def step_eigenvalues(s):
    columns = []
    for x0, v0 in ((1.0, 0.0), (0.0, 1.0)):
        xs, vs = velocity_verlet(spring, x0, v0, s, 1)
        columns.append([xs[1], vs[1]])
    return np.linalg.eigvals(np.array(columns).T)


def measured_ratio(s):
    """Omega/omega from the eigenvalue phase of the actual integrator."""
    return np.max(np.angle(step_eigenvalues(s))) / s


def predicted_ratio(s):
    return 2.0 * np.arcsin(s / 2.0) / s


# Positions from velocity Verlet obey the three-point recursion.
xs, vs = velocity_verlet(spring, 0.7, 0.4, 0.9, 200)
recursion_residual = xs[2:] - 2 * xs[1:-1] + xs[:-2] + 0.9**2 * xs[1:-1]
assert np.max(np.abs(recursion_residual)) < 1e-12
assert np.allclose(vs[1:-1], (xs[2:] - xs[:-2]) / 1.8, atol=1e-12)

# Frequency law: eigenvalue phases and, separately, counted sign changes.
count_steps = 100000
print("Oscillator: s, Omega/omega by sign count, by arcsine law (no unit)")
for s in (0.5, 1.0, 1.5, 1.9):
    assert abs(measured_ratio(s) - predicted_ratio(s)) < 1e-10
    xs, vs = velocity_verlet(spring, 1.0, 0.3, s, count_steps)
    changes = np.count_nonzero(np.signbit(xs[1:]) != np.signbit(xs[:-1]))
    counted = np.pi * changes / (count_steps * s)
    # The count is uncertain by one sign change at the ends.
    assert abs(counted - predicted_ratio(s)) < 2 * np.pi / (count_steps * s)
    print(f"  {s:.1f}  {counted:.4f}  {predicted_ratio(s):.4f}")

# Both coefficients of the small-step expansion from the integrator itself.
coefficient_2 = (measured_ratio(0.01) - 1) / 0.01**2
coefficient_4 = ((measured_ratio(0.1) - 1) / 0.1**2 - 1 / 24) / 0.1**2
assert abs(coefficient_2 * 24 - 1) < 1e-4
assert abs(coefficient_4 * 640 / 3 - 1) < 5e-3
print(f"Measured s^2 coefficient: {coefficient_2:.6f}; 1/24 = {1/24:.6f}")
print(f"Measured s^4 coefficient: {coefficient_4:.6f}; 3/640 = {3/640:.6f}")

# Below the limit: conserved quadratic form and the bound that it implies.
s = 1.99
xs, vs = velocity_verlet(spring, 1.0, 0.3, s, 20000)
stiffness = 1 - s**2 / 4
invariant = vs**2 + stiffness * xs**2
energy = 0.5 * (vs**2 + xs**2)
assert np.max(np.abs(invariant / invariant[0] - 1)) < 1e-8
bound = np.sqrt(invariant[0] / stiffness)
assert np.max(np.abs(xs)) <= bound * (1 + 1e-8)
assert np.max(energy) > 1.5 * np.min(energy)
print(f"s = 1.99: largest |x| = {np.max(np.abs(xs)):.4f}, bound = {bound:.4f}"
      " (start x = 1, v = 0.3, omega = 1)")

# At the limit: linear growth in general, none for a start at rest.
n = np.arange(101)
xs, vs = velocity_verlet(spring, 1.0, 0.3, 2.0, 100)
assert np.allclose(xs, (-1.0)**n * (1.0 - n * 2.0 * 0.3), atol=1e-9)
print(f"s = 2.00: |x| after 100 steps = {abs(xs[-1]):.2f} (same start)")
xs, vs = velocity_verlet(spring, 1.0, 0.0, 2.0, 100)
assert np.allclose(np.abs(xs), 1.0, atol=1e-12)

# Above the limit: exponential growth with alternating sign.
s = 2.01
xs, vs = velocity_verlet(spring, 1.0, 0.3, s, 200)
growth = -xs[-1] / xs[-2]
growth_law = np.exp(2 * np.arccosh(s / 2))
assert abs(growth - growth_law) < 1e-8
print(f"s = 2.01: growth factor per step = {growth:.5f},"
      f" |x| after 200 steps = {abs(xs[-1]):.3e} (same start)")

# N2 from first principles.
hartree_fock = {"density": None}


def energy_and_force(r):
    mol = gto.M(atom=[["N", (0, 0, 0)], ["N", (0, 0, float(r))]],
                unit="Bohr", basis="cc-pvdz", verbose=0)
    mf = scf.RHF(mol)
    mf.conv_tol = 1e-11
    mf.conv_tol_grad = 1e-7
    total = mf.kernel(dm0=hartree_fock["density"])
    assert mf.converged
    hartree_fock["density"] = np.asarray(mf.make_rdm1())
    return total, -mf.nuc_grad_method().kernel()[1, 2]


def force(r):
    return energy_and_force(r)[1]


r_eq = brentq(force, 1.9, 2.2, xtol=1e-9)
d = 0.002
k = -(force(r_eq + d) - force(r_eq - d)) / (2 * d)
D = 0.02
e_minus, e_zero, e_plus = [energy_and_force(r_eq + q)[0] for q in (-D, 0, D)]
k_energy = (e_plus - 2 * e_zero + e_minus) / D**2
assert abs(k_energy / k - 1) < 2e-3

atom_mass_u = gto.M(atom="N 0 0 0; N 0 0 1.1", verbose=0).atom_mass_list(
    isotope_avg=True)[0]
reduced_mass = 0.5 * atom_mass_u * const.atomic_mass / const.m_e
omega = np.sqrt(k / reduced_mass)
au_time_fs = const.physical_constants["atomic unit of time"][0] * 1e15
bohr_angstrom = const.physical_constants["Bohr radius"][0] * 1e10
omega_fs = omega / au_time_fs
wavenumber = omega_fs * 1e15 / (2 * np.pi * const.c * 100)
period = 2 * np.pi / omega_fs
limit = 2 / omega_fs
print("N2, restricted Hartree-Fock, cc-pVDZ")
print(f"  average atomic mass: {atom_mass_u:.4f} u")
print(f"  equilibrium bond length: {r_eq * bohr_angstrom:.4f} angstrom")
print(f"  force constant from forces: {k:.5f} hartree/bohr^2")
print(f"  force constant from energies: {k_energy:.5f} hartree/bohr^2")
print(f"  omega: {omega_fs:.5f} rad/fs")
print(f"  harmonic wavenumber: {wavenumber:.1f} cm^-1")
print(f"  period: {period:.3f} fs")
print(f"  limiting time step 2/omega: {limit:.3f} fs")
print("  h (fs), s, exact shift (%), s^2/24 (%), exact shift (cm^-1)")
for h_fs in (0.5, 1.0, 2.0, 3.0, 3.5):
    s = omega_fs * h_fs
    shift = measured_ratio(s) - 1
    print(f"  {h_fs:.1f}  {s:.4f}  {100 * shift:.3f}"
          f"  {100 * s**2 / 24:.3f}  {shift * wavenumber:.1f}")


def bond_acceleration(x):
    return force(r_eq + x) / reduced_mass


# Frequency of a true first-principles trajectory at 1 fs.
amplitude = 0.005
xs, vs = velocity_verlet(bond_acceleration, amplitude, 0.0,
                         1.0 / au_time_fs, 26)


def sinusoid(t, a, b, c, w):
    return a * np.cos(w * t) + b * np.sin(w * t) + c


fit, _ = curve_fit(sinusoid, np.arange(27.0), xs / amplitude,
                   p0=[1.0, 0.0, 0.0, omega_fs])
md_ratio = fit[3] / omega_fs
# Tolerance covers the bond's anharmonicity at this small amplitude.
assert abs(md_ratio - predicted_ratio(omega_fs)) < 5e-4
print(f"  trajectory at 1 fs: start displacement {amplitude:.3f} bohr,"
      " 26 steps")
print(f"  fitted shift: {100 * (md_ratio - 1):.3f} %,"
      f" fitted wavenumber: {md_ratio * wavenumber:.1f} cm^-1")

# First-principles trajectories on either side of the limit.
assert 3.5 < limit < 4.0
small = 1e-4
xs, vs = velocity_verlet(bond_acceleration, small, 0.0, 3.5 / au_time_fs, 12)
assert np.max(np.abs(xs)) < 1.02 * small
print(f"  3.5 fs, 12 steps: largest |x|/|x_0| = {np.max(abs(xs))/small:.3f}")
xs, vs = velocity_verlet(bond_acceleration, small, 0.0, 4.0 / au_time_fs, 6)
kappa = 2 * np.arccosh(omega_fs * 4.0 / 2)
runaway_law = np.cosh(6 * kappa)
# Tolerance covers anharmonicity as the displacement grows.
assert abs(xs[-1] / small / runaway_law - 1) < 0.03
print(f"  4.0 fs: s = {4 * omega_fs:.4f}, start {small:.4f} bohr")
print(f"  4.0 fs, 6 steps: x_6/x_0 = {xs[-1] / small:.2f},"
      f" harmonic law = {runaway_law:.2f}")
print("PASS")
```

Running it gives:

```
Oscillator: s, Omega/omega by sign count, by arcsine law (no unit)
  0.5  1.0107  1.0107
  1.0  1.0472  1.0472
  1.5  1.1307  1.1307
  1.9  1.3192  1.3192
Measured s^2 coefficient: 0.041667; 1/24 = 0.041667
Measured s^4 coefficient: 0.004694; 3/640 = 0.004687
s = 1.99: largest |x| = 3.1658, bound = 3.1658 (start x = 1, v = 0.3, omega = 1)
s = 2.00: |x| after 100 steps = 59.00 (same start)
s = 2.01: growth factor per step = 1.22130, |x| after 200 steps = 2.311e+17 (same start)
N2, restricted Hartree-Fock, cc-pVDZ
  average atomic mass: 14.0070 u
  equilibrium bond length: 1.0773 angstrom
  force constant from forces: 2.01589 hartree/bohr^2
  force constant from energies: 2.01661 hartree/bohr^2
  omega: 0.51949 rad/fs
  harmonic wavenumber: 2757.9 cm^-1
  period: 12.095 fs
  limiting time step 2/omega: 3.850 fs
  h (fs), s, exact shift (%), s^2/24 (%), exact shift (cm^-1)
  0.5  0.2597  0.283  0.281  7.8
  1.0  0.5195  1.160  1.124  32.0
  2.0  1.0390  5.152  4.498  142.1
  3.0  1.5585  14.657  10.120  404.2
  3.5  1.8182  25.524  13.775  703.9
  trajectory at 1 fs: start displacement 0.005 bohr, 26 steps
  fitted shift: 1.164 %, fitted wavenumber: 2790.0 cm^-1
  3.5 fs, 12 steps: largest |x|/|x_0| = 1.000
  4.0 fs: s = 2.0780, start 0.0001 bohr
  4.0 fs, 6 steps: x_6/x_0 = 14.15, harmonic law = 14.13
PASS
```
